**Kong-Liu effective sample size for reweighted self-consistent-phonon ensembles**

For Gaussian trial densities $\rho_0,\rho_1$ with covariances $\Psi_0,\Psi_1$, centroid shift $\delta$ and weights $w=\rho_1/\rho_0$, the ratio $(\sum w)^2/(N\sum w^2)$ tends to $e^{-D_2}$ with $D_2=-\tfrac12\sum\ln[1-(1-\lambda_i)^2]+\delta^T(2\Psi_0-\Psi_1)^{-1}\delta$, where $\lambda_i<2$ are the eigenvalues of $\Psi_0^{-1}\Psi_1$. The program asserts the thermal Gaussian width against a sum over oscillator states, the formulas for $D_2$, the fourth moment of $w$ and the correction factor $R$ against two-dimensional quadrature, and the divergence for $\lambda>2$. For a model fcc crystal of $N_c=L^3$ cells at 300 K it asserts stationarity of the trial free energy at the self-consistent spring $\kappa^*$, agreement of Bloch-block sums with dense real-space determinants, $D_2=N_c\gamma+b$ with bounded $b$, linear growth of $R$ for the mean square first-neighbour bond stretch, and saturation of $D_2$ for one stiffened bond. Monte Carlo replicas test $N\cdot{\rm MSE}=e^{D_2}R\,{\rm Var}_1O$, the pooled ratio, two Kullback-Leibler formulas and the overestimate of the sampled ratio in large cells. It also tests the quantum and classical limits of uniform frequency scaling, the small-step coefficient $c$ in $\gamma\approx c\,\Delta\kappa^2$ against finite differences, and the step length and ensemble count at threshold $\eta=0.5$. The output shows $\gamma=0.012913$ per cell and $b\approx-0.016$, and at $L=10$ with $N=1000$ a median sampled $N_{\rm eff}$ of 7.8 against $Ne^{-D_2}=0.0025$.

## Check in Python

```python
# Importance reweighting of a self-consistent-phonon ensemble (Hartree atomic units).
# rho0, rho1: Gaussian trial densities, covariance P, precision U = P^-1, w = rho1/rho0,
# lam = eigenvalues of U0 P1, d = centroid shift, Nc = L^3 cells, N = configurations.
# Under test: Kong-Liu ratio (sum w)^2/(N sum w^2) -> exp(-D2),
#   D2 = -1/2 sum ln[1-(1-lam)^2] + d.(2P0-P1)^-1.d, finite only for lam < 2;
#   N*MSE of sum(wO)/sum(w) -> exp(D2) R Var1(O); for O = u.K.u, d = 0, T = (2U1-U0)^-1:
#   R = (2Tr(KT)^2 + [TrK(T-P1)]^2)/(2Tr(KP1)^2);
#   periodic change: D2 = Nc*gamma + O(1); local change: D2 = O(1);
#   small step: gamma = c dk^2; the sampled ratio saturates for large Nc.
# Model: fcc, mass M, bond energies k1 x^2/2 + g x^4/4 (first), k2 x^2/2 (second shell).
import itertools
import numpy as np
from scipy import constants as sc
from scipy.linalg import null_space
from scipy.optimize import brentq

Ha = sc.physical_constants['Hartree energy'][0]
cm = sc.physical_constants['hartree-inverse meter relationship'][0] / 100
M, k1, k2, g, TK, eta = 40000.0, 0.010, 0.002, 0.010, 300.0, 0.5
beta = Ha / (sc.k * TK)
inv, tr = np.linalg.inv, lambda A: np.swapaxes(A, -1, -2)
a2 = lambda w, b: 0.5 / (w * np.tanh(0.5 * b * w))
D2f = lambda l: -0.5 * np.log1p(-(1 - l) ** 2).sum()
KLf = lambda l: 0.5 * (l - 1 - np.log(l)).sum()
lnM = lambda l, k: -0.5 * ((k - 1) * np.log(l) + np.log(k - (k - 1) * l)).sum()
relcomm = lambda A, B: np.linalg.norm(A @ B - B @ A) / np.linalg.norm(A @ (B - A))

def cov(Phi, b=beta):
    x, e = np.linalg.eigh(Phi / M)
    return (e * a2(np.sqrt(x), b)[..., None, :]) @ tr(e) / M

def lams(P0, P1):
    Ci = inv(np.linalg.cholesky(P0))
    return np.linalg.eigvalsh(Ci @ P1 @ tr(Ci)).ravel()

def Rfac(K, P0, P1):
    T = inv(2 * inv(P1) - inv(P0))
    t2 = lambda A: np.sum(A * tr(A))
    var = 2 * t2(K @ P1)
    return (2 * t2(K @ T) + np.sum(K * (T - P1)) ** 2) / var, var

# thermal oscillator density: sum over eigenstates against the Gaussian
x = np.linspace(-4, 4, 41); b = 1.3
p0 = np.pi ** -0.25 * np.exp(-x * x / 2); p1 = np.sqrt(2) * x * p0
rho = p0 ** 2 + np.exp(-b) * p1 ** 2
for n in range(1, 60):
    p0, p1 = p1, np.sqrt(2 / (n + 1)) * x * p1 - np.sqrt(n / (n + 1)) * p0
    rho += np.exp(-b * (n + 1)) * p1 ** 2
v = a2(1.0, b)
assert np.allclose(rho * (1 - np.exp(-b)), np.exp(-x * x / (2 * v)) / np.sqrt(2 * np.pi * v), atol=1e-12)
h = 1e-5
assert abs((np.log(a2(1 + h, b)) - np.log(a2(1 - h, b))) / (2 * h) + 1 + b / np.sinh(b)) < 1e-8

# two-dimensional quadrature, non-commuting covariances
A0 = np.array([[1, .3], [.3, .7]]); A1 = np.array([[.8, .1], [.1, .6]])
assert relcomm(A0, A1) > 1e-2
d = np.array([.4, -.3]); Kt = np.array([[1, .5], [.5, -.2]])
s = np.linspace(-14, 14, 701); dA = (s[1] - s[0]) ** 2
X = np.stack(np.meshgrid(s, s, indexing='ij'), -1).reshape(-1, 2)
def lg(P, c, pts=X):
    y = pts - c
    return -0.5 * ((y @ inv(P)) * y).sum(1) - 0.5 * np.log(np.linalg.det(2 * np.pi * P))
l2 = lams(A0, A1); r0, r1 = lg(A0, 0 * d), lg(A1, 0 * d)
quad = np.log(np.exp(2 * lg(A1, d) - r0).sum() * dA)
form = D2f(l2) + d @ inv(2 * A0 - A1) @ d
assert abs(quad - form) < 1e-8
assert abs(np.log(np.exp(4 * r1 - 3 * r0).sum() * dA) - lnM(l2, 4)) < 1e-8
O = ((X @ Kt) * X).sum(1); mu = (O * np.exp(r1)).sum() * dA
R2, v2 = Rfac(Kt, A0, A1)
assert abs(((O - mu) ** 2 * np.exp(2 * r1 - r0)).sum() * dA / (np.exp(D2f(l2)) * R2 * v2) - 1) < 1e-8
def box(l, B):
    y = np.linspace(-B, B, 20001)
    return np.exp(y * y * (0.5 - 1 / l)).sum() * (y[1] - y[0]) / (l * np.sqrt(2 * np.pi))
assert abs(box(1.9, 80) * np.sqrt(1.9 * 0.1) - 1) < 1e-8 and box(2.1, 80) > 1e10 * box(2.1, 40)
print(f"2D check, D2 quadrature / formula: {quad:.8f} / {form:.8f}")
# replicas on the same non-commuting pair; 4000 replicas give 2.2 % noise
Y = np.random.default_rng(3).standard_normal((4000 * 500, 2)) @ np.linalg.cholesky(A0).T
w = np.exp(lg(A1, 0 * d, Y) - lg(A0, 0 * d, Y)).reshape(4000, 500)
e2 = (w * ((Y @ Kt) * Y).sum(1).reshape(4000, 500)).sum(1) / w.sum(1)
mse2 = 500 * np.mean((e2 - mu) ** 2)
assert abs(mse2 / (np.exp(D2f(l2)) * R2 * v2) - 1) < 0.1
print(f"2D replicas, N*MSE sampled {mse2:.4f}, delta method {np.exp(D2f(l2)) * R2 * v2:.4f},"
      f" Kong-Liu {np.exp(D2f(l2)) * v2:.4f}")

# fcc lattice
av = 0.5 * (1 - np.eye(3))
ms = np.array([m for m in itertools.product((-1, 0, 1), repeat=3) if any(m)])
shell = []
for dd in (0.5, 1.0):
    m = ms[np.abs(((ms @ av) ** 2).sum(1) - dd) < 1e-9]; r = m @ av
    shell.append((m, r[:, :, None] * r[:, None, :] / dd))
assert [len(q[0]) for q in shell] == [12, 6]
def grid(L, shift=0.0):
    n = (np.arange(L) + shift) / L
    f = np.stack(np.meshgrid(n, n, n, indexing='ij'), -1).reshape(-1, 3)[(0 if shift else 1):]
    return [np.einsum('qb,bij->qij', 1 - np.cos(2 * np.pi * f @ m.T), nn) for m, nn in shell]
def dense(L):
    idx = lambda c: 3 * (((c[0] % L) * L + c[1] % L) * L + c[2] % L)
    Q = null_space(np.tile(np.eye(3), L ** 3)); out = []
    for m, nn in shell:
        K = np.zeros((3 * L ** 3,) * 2)
        for c in itertools.product(range(L), repeat=3):
            i = idx(c)
            for mm, t in zip(m, nn):
                j = idx(np.array(c) + mm)
                K[i:i + 3, i:i + 3] += t; K[i:i + 3, j:j + 3] -= t
        out.append(Q.T @ K @ Q)
    bond = np.zeros(3 * L ** 3); nv = shell[0][0][0] @ av / np.sqrt(0.5)
    j = idx(shell[0][0][0]); bond[:3] = -nv; bond[j:j + 3] = nv
    return out, Q.T @ bond
P = lambda K, ka, kb=k2, b=beta: cov(ka * K[0] + kb * K[1], b)
def D2det(P0, P1):
    U0, U1 = inv(P0), inv(P1); ld = lambda A: np.linalg.slogdet(A)[1]
    return ld(U1) - 0.5 * ld(U0) - 0.5 * ld(2 * U1 - U0)

# self-consistent spring and stationarity of the trial free energy
G = grid(20, 0.5); nq = 8000
x1 = lambda ka: np.sum(G[0] * P(G, ka)) / (6 * nq)
ks = brentq(lambda ka: k1 + 3 * g * x1(ka) - ka, k1, 2 * k1, xtol=1e-14)
def F(ka, kb):
    w = np.sqrt(np.linalg.eigvalsh((ka * G[0] + kb * G[1]) / M)); C = P(G, ka, kb)
    y1, y2 = np.sum(G[0] * C) / (6 * nq), np.sum(G[1] * C) / (3 * nq)
    return ((w / 2 + np.log1p(-np.exp(-beta * w)) / beta).sum() / nq
            + 3 * (k1 - ka) * y1 + 4.5 * g * y1 ** 2 + 1.5 * (k2 - kb) * y2)
h = 1e-6; g0 = abs(F(k1 + h, k2) - F(k1 - h, k2))
assert abs(F(ks + h, k2) - F(ks - h, k2)) < 1e-5 * g0
assert abs(F(ks, k2 + h) - F(ks, k2 - h)) < 1e-5 * g0
print(f"M = {M:.0f} m_e, k1 = {k1}, k2 = {k2} Ha/bohr^2, g = {g} Ha/bohr^4")
print(f"T = {TK:.0f} K, kT = {1 / beta:.5e} Ha, eta = {eta}")
print(f"<x^2> at k1 / at kappa*: {x1(k1):.5f} / {x1(ks):.5f} bohr^2")
print(f"kappa* = {ks:.6f} Ha/bohr^2, kappa*/k1 = {ks / k1:.4f}")
G8 = grid(8)
for nm, ka in (("k1", k1), ("kappa*", ks)):
    wm = np.sqrt(np.linalg.eigvalsh((ka * G8[0] + k2 * G8[1]) / M).max())
    print(f"max omega (L=8) at {nm}: {wm:.4e} Ha = {wm * cm:.1f} cm^-1")

# rate from offset grids, supercell sums, dense real-space determinants
S = {}
for L in (24, 40):
    K = grid(L, 0.5); l = lams(P(K, k1), P(K, ks)); S[L] = D2f(l)
gam = (S[40] - S[24]) / (40 ** 3 - 24 ** 3)
t = l / (2 - l); kl1, klt = KLf(l) / 64000, KLf(t) / 64000
print(f"lambda min / mean / max: {l.min():.4f} / {l.mean():.4f} / {l.max():.4f}")
print(f"gamma = {gam:.6f} per cell, 1/gamma = {1 / gam:.1f} cells")
print(f"per cell KL(rho1|rho0) = {kl1:.6f}, KL(tilted|rho0) = {klt:.6f}")
lam, R, off = {}, {}, {}
for L in (3, 4, 5, 6, 8, 10, 12, 16):
    K = grid(L); P0, P1 = P(K, k1), P(K, ks)
    lam[L] = lams(P0, P1); R[L] = Rfac(K[0], P0, P1)[0]; D = D2f(lam[L]); off[L] = D - L ** 3 * gam
    print(f"L={L} Nc={L ** 3}: D2={D:.4f} b={off[L]:.4f} exp(-D2)={np.exp(-D):.3e} R={R[L]:.3f}")
assert max(abs(o) for o in off.values()) < 0.05 and abs(off[12] - off[16]) < 3e-3
sl = (R[16] - R[8]) / 3584
assert abs(sl / ((R[8] - R[4]) / 448) - 1) < 0.05
print(f"slope dR/dNc = {sl:.5f} per cell")
loc, com = {}, {}; dk = 0.5 * k1
for L in (4, 5, 6):
    K, bd = dense(L); P0, P1 = P(K, k1), P(K, ks); com[L] = relcomm(P0, P1)
    assert abs(D2det(P0, P1) - D2f(lam[L])) < 1e-7
    assert abs(Rfac(K[0], P0, P1)[0] / R[L] - 1) < 1e-8
    loc[L] = D2det(P0, cov(k1 * K[0] + k2 * K[1] + dk * np.outer(bd, bd)))
# the covariances commute on the special L=4 grid and not on L=5, 6
assert com[4] < 1e-10 and com[5] > 1e-4 and com[6] > 1e-4
assert abs(loc[6] / loc[4] - 1) < 0.1
print(f"|[P0,P1]|/|P0(P1-P0)| at L=4,5,6: {com[4]:.4f} {com[5]:.4f} {com[6]:.4f}")
print(f"one bond +{dk} Ha/bohr^2, D2 at L=4,5,6: {loc[4]:.5f} {loc[5]:.5f} {loc[6]:.5f}")

# replicas in the L=4 real-space cell: delta-method variance against Kong-Liu
rng = np.random.default_rng(7)
K, _ = dense(4); P0, P1 = P(K, k1), P(K, ks); C = np.linalg.cholesky(P0)
bb, V = np.linalg.eigh(C.T @ (inv(P1) - inv(P0)) @ C)
c0 = 0.5 * (np.linalg.slogdet(P0)[1] - np.linalg.slogdet(P1)[1])
Kb = K[0] / (6 * 64); Oz = V.T @ C.T @ Kb @ C @ V; mu = np.sum(Kb * P1)
N, est, lw = 400, [], []
for _ in range(20):
    z = rng.standard_normal((40 * N, len(bb)))
    y = c0 - 0.5 * (z * z) @ bb; w = np.exp(y).reshape(40, N)
    est.append((w * ((z @ Oz) * z).sum(1).reshape(40, N)).sum(1) / w.sum(1)); lw.append(y)
est, lw = np.concatenate(est), np.concatenate(lw); w = np.exp(lw)
R4, v4 = Rfac(Kb, P0, P1); D4 = D2f(lam[4]); mse = N * np.mean((est - mu) ** 2)
# 800 replicas give 5 % noise; finite-N corrections add a few per cent
assert abs(mse / (np.exp(D4) * R4 * v4) - 1) < 0.2 and mse / (np.exp(D4) * v4) > 1.2
pool = w.sum() ** 2 / (w.size * (w * w).sum())
assert abs(pool * np.exp(D4) - 1) < 5 * np.sqrt(np.expm1(lnM(lam[4], 4) - 2 * D4) / w.size)
assert abs(np.mean(w * lw) - KLf(lam[4])) < 0.02
assert abs(np.mean(w * w * (2 * lw - D4)) * np.exp(-D4) - KLf(lam[4] / (2 - lam[4]))) < 0.2
print(f"L=4, 800 replicas of N={N}: <x^2>_1 = {mu:.5f}, mean estimate {est.mean():.5f} bohr^2")
print(f"Var1(O) = {v4:.4e} bohr^4; sampled N*MSE = {mse:.4e} bohr^4")
print(f"N*MSE delta method {np.exp(D4) * R4 * v4:.4e}, Kong-Liu {np.exp(D4) * v4:.4e} bohr^4")
print(f"pooled ratio ({w.size} samples) {pool:.4f}, exp(-D2) {np.exp(-D4):.4f}")

# sampled ratio at fixed N: saturation
N, med = 1000, {}
for L in (4, 6, 8, 10):
    cf = 0.5 * (1 - 1 / lam[L]); rs = []
    for _ in range(20):
        y = rng.standard_normal((N, cf.size)) ** 2 @ cf; w = np.exp(y - y.max())
        rs.append(w.sum() ** 2 / (w * w).sum())
    ex = N * np.exp(-D2f(lam[L])); med[L] = np.median(rs) / ex
    print(f"N={N} L={L}: median sampled Neff {np.median(rs):.1f}, N exp(-D2) {ex:.4g},"
          f" exp(KL tilted) {np.exp(KLf(lam[L] / (2 - lam[L]))):.3g}")
assert abs(med[4] - 1) < 0.2 and med[8] > 2 and med[10] > 100

# uniform frequency scaling in the quantum and classical limits
sf, rate = 1.05, []
for b, le in ((1e9, 1 / sf), (1.0, 1 / sf ** 2)):
    l = lams(P(G8, k1, k2, b), P(G8, sf ** 2 * k1, sf ** 2 * k2, b))
    assert np.abs(l - le).max() < 1e-5
    rate.append(D2f(l) / l.size)
assert 3.5 < rate[1] / rate[0] < 4
print(f"s={sf}: D2 per mode T=0 {rate[0]:.6f}, classical {rate[1]:.6f}, ratio {rate[1] / rate[0]:.3f}")

# small-step coefficient, allowed step and ensemble count
def fisher(ka):
    x, e = np.linalg.eigh((ka * G[0] + k2 * G[1]) / M); w = np.sqrt(x); f = a2(w, beta)
    fp = -f * (1 + beta * w / np.sinh(beta * w)) / (2 * x)
    dx = x[:, :, None] - x[:, None, :]; near = np.abs(dx) < 1e-7 * x[:, :, None]
    dd = np.where(near, fp[:, :, None], (f[:, :, None] - f[:, None, :]) / np.where(near, 1, dx))
    dP = dd * (tr(e) @ G[0] @ e) / M
    return 0.5 * np.sum(dP ** 2 / (f[:, :, None] * f[:, None, :])) / nq
h = 1e-5; c = fisher(k1)
fd = sum(D2f(lams(P(G, k1), P(G, k1 + e))) for e in (h, -h)) / (2 * h * h * nq)
assert abs(fd / c - 1) < 1e-4
xg, wg = np.polynomial.legendre.leggauss(4); hw = (ks - k1) / 2
ell = hw * sum(wi * np.sqrt(fisher(k1 + hw * (1 + xi))) for xi, wi in zip(xg, wg))
print(f"c = {c:.1f} (finite difference {fd:.1f}) bohr^4/Ha^2; path length l = {ell:.5f}")
lim = np.log(1 / eta)
for L in (4, 8, 12):
    K = grid(L); ka, cnt, first = k1, 0, None
    while ka < ks:
        P0 = P(K, ka); fn = lambda kb: D2f(lams(P0, P(K, kb))) - lim
        nx = brentq(fn, ka, 2 * k1, xtol=1e-10); cnt += 1
        first = nx - ka if first is None else first
        ka = nx
    pred, npred = np.sqrt(lim / (c * L ** 3)), ell * np.sqrt(L ** 3 / lim)
    assert abs(cnt - np.ceil(npred)) <= 1
    print(f"L={L}: first step {first:.3e}, small-step law {pred:.3e} Ha/bohr^2;"
          f" ensembles {cnt}, law {npred:.2f}")
assert abs(first / pred - 1) < 0.05
print("tests ok")
```

Printed output:

```
2D check, D2 quadrature / formula: 0.55586858 / 0.55586858
2D replicas, N*MSE sampled 1.4948, delta method 1.5050, Kong-Liu 2.1783
M = 40000 m_e, k1 = 0.01, k2 = 0.002 Ha/bohr^2, g = 0.01 Ha/bohr^4
T = 300 K, kT = 9.50043e-04 Ha, eta = 0.5
<x^2> at k1 / at kappa*: 0.04653 / 0.04220 bohr^2
kappa* = 0.011266 Ha/bohr^2, kappa*/k1 = 1.1266
max omega (L=8) at k1: 1.4832e-03 Ha = 325.5 cm^-1
max omega (L=8) at kappa*: 1.5663e-03 Ha = 343.8 cm^-1
lambda min / mean / max: 0.8888 / 0.9078 / 0.9335
gamma = 0.012913 per cell, 1/gamma = 77.4 cells
per cell KL(rho1|rho0) = 0.006860, KL(tilted|rho0) = 0.024318
L=3 Nc=27: D2=0.3304 b=-0.0182 exp(-D2)=7.186e-01 R=1.111
L=4 Nc=64: D2=0.8091 b=-0.0173 exp(-D2)=4.452e-01 R=1.506
L=5 Nc=125: D2=1.5975 b=-0.0166 exp(-D2)=2.024e-01 R=2.158
L=6 Nc=216: D2=2.7729 b=-0.0163 exp(-D2)=6.248e-02 R=3.130
L=8 Nc=512: D2=6.5954 b=-0.0160 exp(-D2)=1.367e-03 R=6.290
L=10 Nc=1000: D2=12.8971 b=-0.0159 exp(-D2)=2.505e-06 R=11.501
L=12 Nc=1728: D2=22.2977 b=-0.0159 exp(-D2)=2.071e-10 R=19.274
L=16 Nc=4096: D2=52.8757 b=-0.0158 exp(-D2)=1.087e-23 R=44.557
slope dR/dNc = 0.01068 per cell
|[P0,P1]|/|P0(P1-P0)| at L=4,5,6: 0.0000 0.0028 0.0043
one bond +0.005 Ha/bohr^2, D2 at L=4,5,6: 0.01351 0.01373 0.01382
L=4, 800 replicas of N=400: <x^2>_1 = 0.04157, mean estimate 0.04159 bohr^2
Var1(O) = 1.8568e-05 bohr^4; sampled N*MSE = 6.2470e-05 bohr^4
N*MSE delta method 6.2813e-05, Kong-Liu 4.1703e-05 bohr^4
pooled ratio (320000 samples) 0.4455, exp(-D2) 0.4452
N=1000 L=4: median sampled Neff 454.2, N exp(-D2) 445.2, exp(KL tilted) 4.59
N=1000 L=6: median sampled Neff 90.0, N exp(-D2) 62.48, exp(KL tilted) 185
N=1000 L=8: median sampled Neff 18.6, N exp(-D2) 1.367, exp(KL tilted) 2.48e+05
N=1000 L=10: median sampled Neff 7.8, N exp(-D2) 0.002505, exp(KL tilted) 3.54e+10
s=1.05: D2 per mode T=0 0.001135, classical 0.004341, ratio 3.824
c = 9956.6 (finite difference 9956.6) bohr^4/Ha^2; path length l = 0.11905
L=4: first step 1.162e-03, small-step law 1.043e-03 Ha/bohr^2; ensembles 2, law 1.14
L=8: first step 3.818e-04, small-step law 3.687e-04 Ha/bohr^2; ensembles 4, law 3.24
L=12: first step 2.045e-04, small-step law 2.007e-04 Ha/bohr^2; ensembles 6, law 5.94
tests ok
```
